# Valley-orbit levels of a silicon donor: tetrahedral symmetry and a model: a program that tests the result

```python
# Valley-orbit splitting of the silicon donor 1s state in Td symmetry.
# Basis: six valley states F(r) phi_mu(r), mu = +x,-x,+y,-y,+z,-z, phi_mu(donor) > 0.
# Claim: H = E0*1 - Dg*Ag - Df*Af (Ag joins opposite, Af perpendicular valleys; all real)
#   A1 (x1): E0-Dg-4Df,   E (x2): E0-Dg+2Df,   T2 (x3): E0+Dg.
# Example: Cohen-Bergstresser pseudopotential Bloch functions of Si, hydrogenic envelope,
# V = -(K/r)[1/eps + (1-1/eps) exp(-r/lam)], K = e^2/(4 pi eps0). Units: meV, nm.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

# ---------- group theory ----------
dirs = np.array([[1,0,0],[-1,0,0],[0,1,0],[0,-1,0],[0,0,1],[0,0,-1]])
group = []
for p in itertools.permutations(range(3)):
    for s in itertools.product((1, -1), repeat=3):
        if s[0]*s[1]*s[2] == 1:
            group.append(np.diag(s) @ np.eye(3, dtype=int)[list(p)])
keys = {g.tobytes() for g in group}
assert len(keys) == 24 and all((g @ h).tobytes() in keys for g in group for h in group)
perm = [((dirs @ g @ dirs.T) == 1).astype(float) for g in group]
det = np.array([round(np.linalg.det(g)) for g in group])
tr = np.array([np.trace(g) for g in group])
chi = {'A1': np.ones(24), 'A2': det, 'E': np.array([np.trace(abs(g)) - 1 for g in group]),
       'T1': det*tr, 'T2': tr}
table = np.array(list(chi.values()), float)
assert np.allclose(table @ table.T/24, np.eye(5))
chi6 = np.array([np.trace(P) for P in perm])
classes = {'E': (1, 3), '8C3': (1, 0), '3C2': (1, -1), '6S4': (-1, -1), '6sd': (-1, 1)}
cls = {n: set(chi6[(det == d) & (tr == t)]) for n, (d, t) in classes.items()}
assert [cls[n] for n in classes] == [{6}, {0}, {2}, {0}, {2}]
print("valley characters:", {n: int(min(v)) for n, v in cls.items()})
mult = {n: float(c @ chi6/24) for n, c in chi.items()}
assert np.allclose(list(mult.values()), [1, 0, 1, 0, 1])
print("multiplicities:", {n: round(v) for n, v in mult.items()})

def commutant_dim(mats):
    M = np.vstack([np.kron(P, np.eye(6)) - np.kron(np.eye(6), P.T) for P in mats])
    return 36 - np.linalg.matrix_rank(M, tol=1e-9)
Ag = ((dirs @ dirs.T) == -1).astype(int)
Af = ((dirs @ dirs.T) == 0).astype(int)
dim_td = commutant_dim(perm)
dim_t = commutant_dim([P for P, d in zip(perm, det) if d == 1])
assert dim_td == 3 and dim_t == 4
assert all(np.allclose(P @ A, A @ P) for P in perm for A in (Ag, Af))
print("commuting matrices: dimension in Td =", dim_td, ", in T =", dim_t)

def formula(e0, dg, df):
    return {'A1': e0 - dg - 4*df, 'E': e0 - dg + 2*df, 'T2': e0 + dg}
e0s, dgs, dfs, x = sp.symbols('E0 Dg Df x')
Hs = e0s*sp.eye(6) - dgs*sp.Matrix(Ag.tolist()) - dfs*sp.Matrix(Af.tolist())
fs = formula(e0s, dgs, dfs)
assert sp.expand(Hs.charpoly(x).as_expr()
                 - (x - fs['A1'])*(x - fs['E'])**2*(x - fs['T2'])**3) == 0
vecs = [('A1', [1]*6, 6), ('E', [1,1,-1,-1,0,0], 4), ('E', [-1,-1,-1,-1,2,2], 12),
        ('T2', [1,-1,0,0,0,0], 2), ('T2', [0,0,1,-1,0,0], 2), ('T2', [0,0,0,0,1,-1], 2)]
U = sp.Matrix.hstack(*[sp.Matrix(v)/sp.sqrt(n) for _, v, n in vecs])
assert U.T*U == sp.eye(6)
assert (U.T*Hs*U - sp.diag(*[fs[n] for n, _, _ in vecs])).expand() == sp.zeros(6)

# ---------- silicon Bloch functions ----------
Ry = sc.physical_constants['Rydberg constant times hc in eV'][0]*1e3
a0 = sc.physical_constants['Bohr radius'][0]*1e9
hb2m = sc.hbar**2/(2*sc.m_e)/sc.e*1e21
K = sc.e/(4*np.pi*sc.epsilon_0)*1e12
alat, form = 0.543, {3: -0.21, 8: 0.04, 11: 0.08}
b = 2*np.pi/alat
G = np.array([v for v in itertools.product(range(-6, 7), repeat=3)
              if len({c % 2 for c in v}) == 1 and sum(c*c for c in v) <= 36])
dG = G[:, None, :] - G[None, :, :]
n2 = (dG**2).sum(-1)
Vc = sum(v*Ry*(n2 == n) for n, v in form.items())*0.5*(1 + np.exp(-0.5j*np.pi*dG.sum(-1)))
def crystal(k):
    return Vc + np.diag(hb2m*b*b*((G + k)**2).sum(1))
def cband(t):
    return np.linalg.eigvalsh(crystal(t*dirs[0]))[4]
k0 = minimize_scalar(cband, bounds=(0.6, 0.98), method='bounded', options={'xatol': 1e-6}).x
assert cband(k0) < min(cband(k0 - 0.02), cband(k0 + 0.02))
rng = np.random.default_rng(1)
raw = []
for d in dirs:
    w, v = np.linalg.eigh(crystal(k0*d))
    assert w[5] - w[4] > 10 and w[4] - w[3] > 10
    raw.append(v[:, 4]*np.exp(2j*np.pi*rng.random()))
gap = w[4] - np.linalg.eigvalsh(crystal(np.zeros(3)))[3]
print(f"a = {alat} nm, form factors (Ry) {form}, plane waves = {len(G)}")
print(f"k0 = {k0:.4f} (2pi/a) = {k0*b:.3f} 1/nm, indirect gap = {gap:.0f} meV")
print(f"q_g = 2k0 = {2*k0*b:.2f} 1/nm, q_f = sqrt2 k0 = {2**0.5*k0*b:.2f} 1/nm")
index = {tuple(v): i for i, v in enumerate(G)}
gmap = [np.array([index[tuple(g @ v)] for v in G]) for g in group]
q2 = [[b*b*((k0*(dn - dm) - dG)**2).sum(-1) for dn in dirs] for dm in dirs]
def centred(R):   # R in units of a
    return [c*np.exp(2j*np.pi*(G + k0*d) @ R) for c, d in zip(raw, dirs)]
def gauge_fixed(cs):
    assert min(abs(c.sum()) for c in cs) > 1e-3
    return [c*np.conj(c.sum())/abs(c.sum()) for c in cs]
def action(cs):
    return [np.array([[P[m, n]*np.vdot(cs[m][gm], cs[n]) for n in range(6)]
                      for m in range(6)]) for P, gm in zip(perm, gmap)]
def pair_matrix(cs, f):
    return np.array([[np.vdot(cs[m], f(q2[m][n]) @ cs[n]) for n in range(6)] for m in range(6)])
def clusters(w, tol=1e-6):
    return np.split(np.arange(len(w)), np.where(np.diff(w) > tol)[0] + 1)
def labelled(H, D):   # lowest level of each symmetry, labelled by its computed characters
    w, v = np.linalg.eigh(H)
    out = {}
    for c in clusters(w):
        ch = np.array([np.trace(v[:, c].conj().T @ M @ v[:, c]) for M in D])
        name = [n for n in chi if np.allclose(ch, chi[n], atol=1e-6)]
        assert len(name) == 1
        out.setdefault(name[0], (w[c].mean(), v[:, c]))
    return out
def constants_of(H):
    e0, dg, df = H[0, 0].real, -H[0, 1].real, -H[0, 2].real
    assert np.abs(H - (e0*np.eye(6) - dg*Ag - df*Af)).max() < 1e-8*np.abs(H).max()
    return e0, dg, df

# ---------- model donor ----------
eps, mstar, lam = 12.0, 0.3, 0.1
aB = eps*a0/mstar
al = 1/aB
Rys = Ry*mstar/eps**2
def W(qq, ai=al, aj=al, lam=lam, coul=1.0):
    s = ai + aj
    return -4*K*(ai*aj)**1.5*(coul/eps/(qq + s*s) + (1 - 1/eps)/(qq + (s + 1/lam)**2))
def overlap(qq):
    return (2*al)**4/(qq + 4*al*al)**2
F2 = lambda r: al**3/np.pi*np.exp(-2*al*r)
for q in (3.0, 2**0.5*k0*b, 2*k0*b):
    numV = numS = 0.0
    for lo, hi in ((0, 2), (2, 20*aB)):
        opt = dict(weight='sin', wvar=q, limit=800, epsabs=1e-13, epsrel=1e-10)
        numV += quad(lambda r: -K*F2(r)*(1/eps + (1 - 1/eps)*np.exp(-r/lam)), lo, hi, **opt)[0]
        numS += quad(lambda r: r*F2(r), lo, hi, **opt)[0]
    assert abs(4*np.pi/q*numV/W(q*q) - 1) < 1e-7
    assert abs(4*np.pi/q*numS - overlap(q*q)) < 1e-9
T = hb2m/mstar*al*al
assert abs(T/Rys - 1) < 1e-7
print(f"eps = {eps}, m* = {mstar} m_e, lambda = {lam} nm, K = {K:.2f} meV nm")
print(f"envelope radius = {aB:.4f} nm, Ry* = kinetic energy = {T:.3f} meV")
print(f"-W(q_g) = {-W((2*k0*b)**2):.4f} meV, -W(q_f) = {-W(2*(k0*b)**2):.4f} meV")

def run_site(name, R):
    cs = centred(np.array(R)); cf = gauge_fixed(cs)
    assert all(np.allclose(D, P, atol=1e-8) for D, P in zip(action(cf), perm))
    lev = labelled(T*np.eye(6) + pair_matrix(cs, W), action(cs))   # random phases
    H = T*np.eye(6) + pair_matrix(cf, W)
    e0, dg, df = constants_of(H)
    f = formula(e0, dg, df)
    assert set(lev) == set(f) and all(abs(lev[n][0] - f[n]) < 1e-8 for n in f)
    A, E, T2 = (lev[n][0] for n in ('A1', 'E', 'T2'))
    assert abs((A + 2*E + 3*T2)/6 - e0) < 1e-8
    assert abs((E - A)/6 - df) < 1e-8 and abs((3*T2 - 2*E - A)/6 - dg) < 1e-8
    amp = np.array([c.sum() for c in cs])
    dens = {n: (abs(amp @ lev[n][1])**2).sum()/abs(amp[0])**2 for n in lev}
    assert abs(dens['A1'] - 6) < 1e-7 and dens['E'] < 1e-12 and dens['T2'] < 1e-12
    print(f"[{name}] |phi(donor)|^2 = {abs(amp[0])**2:.4f} (cell average 1)")
    print(f"[{name}] E0 = {e0:.4f}, Dg = {dg:.4f}, Df = {df:.4f} meV")
    print(f"[{name}] A1 = {A:.4f}, T2 = {T2:.4f}, E = {E:.4f} meV")
    print(f"[{name}] E-A1 = {E-A:.4f}, T2-A1 = {T2-A:.4f}, E-T2 = {E-T2:.4f} meV")
    print(f"[{name}] density at donor / one valley: A1 = {dens['A1']:.4f}, "
          f"E = {dens['E']:.4f}, T2 = {dens['T2']:.4f}")
    return cf, H, lev
cf, H, lev = run_site("substitutional", [0.0, 0.0, 0.0])
wn = sc.e*1e-3/(sc.h*sc.c*100)
print(f"[substitutional] E-A1 = {(lev['E'][0]-lev['A1'][0])*wn:.2f}, "
      f"T2-A1 = {(lev['T2'][0]-lev['A1'][0])*wn:.2f} 1/cm")
run_site("interstitial", [0.5, 0.0, 0.0])

# centre moved off the Td site: the 1+2+3 pattern must break
shift = np.array([0.03, 0.05, 0.08])
woff = np.linalg.eigvalsh(T*np.eye(6) + pair_matrix(centred(shift), W))
assert len(clusters(woff)) > 3
print("off-site shift (a):", shift, " levels (meV):", np.round(woff, 3))

# short-range part only: ratio Dg/Df tends to 1 as the range shrinks
for rng_nm in (0.1, 0.01, 1e-5):
    v0, dg, df = constants_of(pair_matrix(cf, lambda qq: W(qq, lam=rng_nm, coul=0.0)))
    print(f"short-range only, lambda = {rng_nm:g} nm: Dg/Df = {dg/df:.5f}, -V0/Df = {-v0/df:.5f}")
    if rng_nm == 0.1:
        assert abs(dg/df - 1) > 1e-3
assert abs(dg/df - 1) < 1e-4 and abs(v0/df + 1) < 1e-4

# residual overlap of the product states and the generalised eigenproblem
S = pair_matrix(cf, overlap)
sc3 = constants_of(S)
hf, sf = formula(*constants_of(H)), formula(*sc3)
ratio = sorted([hf['A1']/sf['A1']] + 2*[hf['E']/sf['E']] + 3*[hf['T2']/sf['T2']])
assert np.allclose(eigh(H, S, eigvals_only=True), ratio, atol=1e-8)
assert np.abs(S - np.eye(6)).max() < 1e-2
print(f"overlap: S0-1 = {sc3[0]-1:.2e}, Sg = {-sc3[1]:.2e}, Sf = {-sc3[2]:.2e}")
print("level change if overlap kept (meV):",
      {n: round(float(hf[n]/sf[n] - hf[n]), 5) for n in hf})

# two envelopes per valley (radii aB and aB/2) and Loewdin downfolding
als = [al, 2*al]
Sr = np.array([[8*(i*j)**1.5/(i + j)**3 for j in als] for i in als])
numSr = quad(lambda r: 4*r*r*(als[0]*als[1])**1.5*np.exp(-sum(als)*r), 0, np.inf)[0]
assert abs(numSr - Sr[0, 1]) < 1e-8
Hb = np.block([[hb2m/mstar*i*j*Sr[m, n]*np.eye(6) + pair_matrix(cf, lambda qq: W(qq, i, j))
                for n, j in enumerate(als)] for m, i in enumerate(als)])
X = np.kron(np.linalg.inv(np.linalg.cholesky(Sr)).T, np.eye(6))
Hb = X.T @ Hb @ X
assert np.allclose(Hb[:6, :6], H, atol=1e-9)
big = labelled(Hb, [np.kron(np.eye(2), P) for P in perm])
for n in ('A1', 'T2', 'E'):
    En, vn = big[n]
    Heff = Hb[:6, :6] + Hb[:6, 6:] @ np.linalg.solve(En*np.eye(6) - Hb[6:, 6:], Hb[6:, :6])
    c3 = constants_of(Heff)
    assert abs(formula(*c3)[n] - En) < 1e-7 and En <= lev[n][0] + 1e-9
    wq = (abs(vn[6:])**2).sum()/vn.shape[1]
    print(f"two envelopes {n}: level = {En:.4f} meV, weight outside six states = {wq:.4f}")
    print(f"   at this energy E0 = {c3[0]:.4f}, Dg = {c3[1]:.4f}, Df = {c3[2]:.4f} meV")
print("all tests passed")
```

It prints:

```
valley characters: {'E': 6, '8C3': 0, '3C2': 2, '6S4': 0, '6sd': 2}
multiplicities: {'A1': 1, 'A2': 0, 'E': 1, 'T1': 0, 'T2': 1}
commuting matrices: dimension in Td = 3 , in T = 4
a = 0.543 nm, form factors (Ry) {3: -0.21, 8: 0.04, 11: 0.08}, plane waves = 259
k0 = 0.8537 (2pi/a) = 9.878 1/nm, indirect gap = 820 meV
q_g = 2k0 = 19.76 1/nm, q_f = sqrt2 k0 = 13.97 1/nm
eps = 12.0, m* = 0.3 m_e, lambda = 0.1 nm, K = 1439.96 meV nm
envelope radius = 2.1167 nm, Ry* = kinetic energy = 28.345 meV
-W(q_g) = 1.2208 meV, -W(q_f) = 2.0259 meV
[substitutional] |phi(donor)|^2 = 0.7217 (cell average 1)
[substitutional] E0 = -32.7250, Dg = 0.1775, Df = 0.5683 meV
[substitutional] A1 = -35.1758, T2 = -32.5475, E = -31.7659 meV
[substitutional] E-A1 = 3.4099, T2-A1 = 2.6283, E-T2 = 0.7815 meV
[substitutional] density at donor / one valley: A1 = 6.0000, E = 0.0000, T2 = 0.0000
[substitutional] E-A1 = 27.50, T2-A1 = 21.20 1/cm
[interstitial] |phi(donor)|^2 = 1.3531 (cell average 1)
[interstitial] E0 = -33.2555, Dg = 1.8450, Df = 2.4863 meV
[interstitial] A1 = -45.0456, T2 = -31.4105, E = -30.1280 meV
[interstitial] E-A1 = 14.9176, T2-A1 = 13.6351, E-T2 = 1.2825 meV
[interstitial] density at donor / one valley: A1 = 6.0000, E = 0.0000, T2 = 0.0000
off-site shift (a): [0.03 0.05 0.08]  levels (meV): [-34.754 -33.688 -33.327 -31.662 -31.575 -31.549]
short-range only, lambda = 0.1 nm: Dg/Df = 0.33047, -V0/Df = 8.32463
short-range only, lambda = 0.01 nm: Dg/Df = 0.96314, -V0/Df = 1.04819
short-range only, lambda = 1e-05 nm: Dg/Df = 1.00000, -V0/Df = 1.00000
overlap: S0-1 = -9.76e-07, Sg = -2.91e-06, Sf = -4.60e-06
level change if overlap kept (meV): {'A1': -0.00078, 'E': 0.00017, 'T2': 6e-05}
two envelopes A1: level = -49.0876 meV, weight outside six states = 0.2680
   at this energy E0 = -36.7153, Dg = 1.7283, Df = 2.6610 meV
two envelopes T2: level = -35.5410 meV, weight outside six states = 0.0478
   at this energy E0 = -38.3650, Dg = 2.8240, Df = 3.9014 meV
two envelopes E: level = -33.4370 meV, weight outside six states = 0.0242
   at this energy E0 = -38.7758, Dg = 3.1254, Df = 4.2321 meV
all tests passed
```
